\section*{Nonequilibrium vertex corrections and current conservation in the coherent-potential approximation, part 2}

Noninteracting electrons move in steady state through a finite region with $H=H_0+\sum_i\varepsilon_iP_i$, $P_i=|i\rangle\langle i|$. The real site energies $\varepsilon_i$ are independent random numbers (a clean site has one possible value), and $\langle\cdots\rangle$ averages over them. Nonrandom leads $\alpha$ have retarded self-energies $\Sigma_\alpha$, broadenings $\Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)$ and occupations $f_\alpha$; $\Sigma=\sum_\alpha\Sigma_\alpha$, $\Gamma=\sum_\alpha\Gamma_\alpha$, $S=\sum_\alpha f_\alpha\Gamma_\alpha$. With $\hbar=e=1$, the current per spin into the region is $I_\alpha=\int dE\,J_\alpha/2\pi$, where
\begin{equation}
J_\alpha=\mathrm{Tr}\,\Gamma_\alpha(f_\alpha A-n),\quad
A=i(\langle G\rangle-\langle G\rangle^\dagger),\quad
n=\langle GSG^\dagger\rangle .
\label{eq:current}
\end{equation}

For fixed site energies $G=(E-H-\Sigma)^{-1}$. The medium is $\bar G=(E-H_0-\tilde\varepsilon-\Sigma)^{-1}$, with $g_i=\bar G_{ii}$, $V_i=\varepsilon_i-\tilde\varepsilon_i$, $V=\sum_iV_iP_i$ and
\begin{equation}
G=(1-\bar GV)^{-1}\bar G=\bar G+\bar GT\bar G,\qquad T=V(1-\bar GV)^{-1}.
\label{eq:T}
\end{equation}
The amplitude $t_i=V_i/(1-g_iV_i)$ contains immediate repetitions at site $i$. The coherent-potential approximation (CPA) treats $t_i$ as independent of the arriving wave and fixes the site-diagonal $\tilde\varepsilon_i$ by $\langle t_i\rangle=0$, so $\langle G\rangle=\bar G$. A real site in the medium has the local function
\begin{equation}
g_i+g_i^2t_i=\frac{g_i}{1-g_iV_i}=\frac1{g_i^{-1}+\tilde\varepsilon_i-\varepsilon_i}.
\label{eq:embedded}
\end{equation}

With $B=\bar GS\bar G^\dagger$ and $w_i=\langle|t_i|^2\rangle$, the vertex correction $\Omega=\langle TBT^\dagger\rangle$ is site-diagonal in the CPA:
\begin{equation}
\Omega_i=w_i\Big([\bar GS\bar G^\dagger]_{ii}+\sum_{j\ne i}|\bar G_{ij}|^2\Omega_j\Big).
\label{eq:vertex}
\end{equation}
With $\lambda_i=w_i/(1+|g_i|^2w_i)$ and site-diagonal $\gamma$,
\begin{align}
n&=\bar G(S+\Omega)\bar G^\dagger, &
A&=\bar G(\Gamma+\gamma)\bar G^\dagger=\bar G^\dagger(\Gamma+\gamma)\bar G,\nonumber\\
\Omega_i&=\lambda_in_{ii}, &
\gamma_i&=-2\,\mathrm{Im}\,\tilde\varepsilon_i=\lambda_iA_{ii}.
\label{eq:recall}
\end{align}
Ward identity: with all leads full ($S=\Gamma$), $\Omega=\gamma$ and $n=A$. The vertex kernel is $K_{ij}=\lambda_i|\bar G_{ij}|^2$.

The test ring has four sites, magnetic flux and hopping $-Je^{\pm0.35i}$, with $J$ the hopping energy, at $E=0.3J$. Leads with $\Sigma_\alpha=-i\Gamma_\alpha/2$, widths $0.7J$, $1.1J$, $0.5J$ and occupations $0.9$, $0.4$, $0.1$ are attached to sites 1, 2 and 3. Site 2 is clean with energy $0.2J$. In the case of three random sites, sites 1, 3 and 4 take the energies $(-0.3,0.6)J$, $(-0.4,0.9)J$ and $(0,0.7)J$ with probabilities $0.7$ and $0.3$.

\subsection*{(e) Current conservation}

Calculate $\sum_\alpha J_\alpha$ with and without $\Omega$.

\paragraph{Solution.} Summation over the leads gives $\sum_\alpha J_\alpha=\mathrm{Tr}\,SA-\mathrm{Tr}\,\Gamma n$. Add and subtract $\gamma$ in the second term:
\begin{equation}
\mathrm{Tr}\,\Gamma n=\mathrm{Tr}\,(\Gamma+\gamma)\bar G(S+\Omega)\bar G^\dagger-\mathrm{Tr}\,\gamma n
=\mathrm{Tr}\,(S+\Omega)A-\mathrm{Tr}\,\gamma n .
\end{equation}
The last step is a cyclic permutation followed by the second form of $A$ in (\ref{eq:recall}). The terms $\mathrm{Tr}\,SA$ cancel, and
\begin{equation}
\sum_\alpha J_\alpha=\sum_i(\gamma_in_{ii}-\Omega_iA_{ii})
=\sum_i\lambda_i(A_{ii}n_{ii}-n_{ii}A_{ii})=0 .
\label{eq:conserve}
\end{equation}
The current is conserved at each energy, and the loss and return of electrons balance at each random site separately. The proof uses no symmetry of $H_0$ and no restriction on the number of leads. It does need the same factor $\lambda_i$ in $\Omega_i=\lambda_in_{ii}$ and $\gamma_i=\lambda_iA_{ii}$, which is ensured here by taking $\tilde\varepsilon$ and $\Omega$ from the same single-site approximation.

If $\Omega$ is omitted while the CPA spectral function $A$ is kept, the first equality in (\ref{eq:conserve}) leaves
\begin{equation}
\sum_\alpha J_\alpha^{\rm bare}=\mathrm{Tr}\,\gamma\bar GS\bar G^\dagger
=\sum_\alpha f_\alpha\mathrm{Tr}\,\Gamma_\alpha\bar G^\dagger\gamma\bar G\ \ge0 .
\label{eq:leak}
\end{equation}
Electrons scattered out of the coherent wave are then lost. The loss depends on the occupations themselves, not on their differences, so it is present even in equilibrium.

For the ring with three random sites, the three values of $J_\alpha$ with the vertex correction are $0.2009$, $-0.1059$ and $-0.0950$. Their sum vanishes to rounding error. Without $\Omega$ the sum is $0.0977$, nearly half of the largest lead current.

\subsection*{(f) Coherent and diffuse transmission}

Find the two-terminal transmission. Can the balance be repaired by omitting the vertex correction for both electrons and holes? What does $\Omega_i$ mean physically?

\paragraph{Solution.} The vertex equation is linear in $S$. Let $n^\beta$ and $\Omega^\beta$ be its solutions for $S=\Gamma_\beta$. For two leads, L and R, $n=f_Ln^L+f_Rn^R$, and the Ward identity gives $n^L+n^R=A$. Hence
\begin{equation}
J_L=\mathrm{Tr}\,\Gamma_L\left[f_L(n^L+n^R)-f_Ln^L-f_Rn^R\right]=(f_L-f_R)\,\mathcal T,
\end{equation}
\begin{equation}
\mathcal T=\mathrm{Tr}\,\Gamma_L\bar G\Gamma_R\bar G^\dagger+\mathrm{Tr}\,\Gamma_L\bar G\Omega^R\bar G^\dagger .
\label{eq:trans}
\end{equation}
The first term is the coherent transmission through the average medium. The second is the diffuse transmission of electrons that have been scattered out of the average wave. The word coherent refers here to the average amplitude: the scattering is elastic, and each single set of site energies is fully phase coherent.

In the electron-hole form of the current, the hole density is $p=A-n$ and $J_\alpha=\mathrm{Tr}\,\Gamma_\alpha[f_\alpha p-(1-f_\alpha)n]$. Omitting vertices from both densities means using $n=\bar GS\bar G^\dagger$ and $p=\bar G(\Gamma-S)\bar G^\dagger$. With $\mathcal T^c_{\alpha\beta}=\mathrm{Tr}\,\Gamma_\alpha\bar G\Gamma_\beta\bar G^\dagger$, this gives
\begin{equation}
J_\alpha=\sum_\beta(f_\alpha-f_\beta)\mathcal T^c_{\alpha\beta},\qquad
\sum_\alpha J_\alpha=\sum_{\alpha\beta}f_\alpha(\mathcal T^c_{\alpha\beta}-\mathcal T^c_{\beta\alpha}).
\end{equation}
Two leads balance in this form if $\mathcal T^c_{LR}=\mathcal T^c_{RL}$, which holds when $\bar G$, $\Gamma_L$ and $\Gamma_R$ are symmetric matrices. The diffuse transmission is still missing, and $n+p=\bar G\Gamma\bar G^\dagger$ falls short of $A$ by $\bar G\gamma\bar G^\dagger$. In the ring, where the flux removes the symmetry, even the balance fails: the sum is $-0.0142$.

For a random site reached from the leads, define the occupation ratio $\varphi_i=n_{ii}/A_{ii}$. Equation (\ref{eq:recall}) then gives
\begin{equation}
\Omega_i=\gamma_i\varphi_i,\qquad \gamma_i(\varphi_iA_{ii}-n_{ii})=0 .
\end{equation}
Comparison with the formula for $J_\alpha$ shows that each random site acts as a fictitious probe of broadening $\gamma_i$, whose occupation $\varphi_i$ adjusts until it draws no current at that energy. Solving the zero-current conditions of such probes directly, from the transmissions between probes and leads, reproduced $\Omega$ in a test on the ring. The equivalence concerns the averaged density $n$ and the averaged currents.

\subsection*{(g) One random site}

Show that the averages are exact if one site is random and the others are clean. Work out one random site in a perfect chain.

\paragraph{Solution.} For a clean site $V_i=0$. If site 1 is the random one, $V=V_1P_1$, and (\ref{eq:T}) gives $T=t_1P_1$ without approximation. There is no other random site from which a wave could return, so nothing has to be decoupled. With $\langle t_1\rangle=0$,
\begin{equation}
\langle G\rangle=\bar G,\qquad
\langle TBT^\dagger\rangle=\langle|t_1|^2\rangle[\bar GS\bar G^\dagger]_{11}P_1 .
\end{equation}
This is the vertex equation (\ref{eq:vertex}) with an empty sum over $j$, so $n$ and the currents are exact.

It remains to show that the condition $\langle t_1\rangle=0$ can be met. The surroundings of site 1 enter through $x=g_1^{-1}+\tilde\varepsilon_1$, which does not depend on $\tilde\varepsilon_1$. By (\ref{eq:embedded}) the condition is $g_1=F$ with $F=\langle(x-\varepsilon_1)^{-1}\rangle$, so that
\begin{equation}
\tilde\varepsilon_1=x-\frac1F .
\label{eq:single}
\end{equation}
If the site is coupled to the leads at this energy, $\mathrm{Im}\,x>0$. Each term of $F$ then has a negative imaginary part, and $F\ne0$. For one random site in the ring, all elements of $\bar G$ and $n$ agree with the explicit average over both site energies to better than $10^{-15}/J$.

Now take a perfect chain with hopping $-J$ and measure energies in $J$. A semi-infinite lead reproduces itself when one site is added at its end, so its self-energy obeys $\Sigma_\alpha=1/(E-\Sigma_\alpha)$. With $E=-2\cos k$ and $0<k<\pi$, the retarded solution is $\Sigma_\alpha=-e^{ik}$, since $e^{2ik}+Ee^{ik}+1=0$. Therefore
\begin{equation}
\Gamma_\alpha=2\sin k=v=\sqrt{4-E^2},\qquad x=E-2\Sigma_\alpha=2i\sin k=iv .
\end{equation}
For a fixed site energy $G=1/(iv-\varepsilon)$, and the averaged transmission is
\begin{equation}
\mathcal T=v^2\langle|G|^2\rangle=\left\langle\frac{v^2}{v^2+\varepsilon^2}\right\rangle .
\end{equation}
Let $E=0.5$, and let $\varepsilon$ be $0$ with probability $0.7$ and $0.8$ with probability $0.3$. Then $v^2=3.75$, $v=1.9365$, and
\begin{equation}
\mathcal T=0.7+0.3\,\frac{3.75}{3.75+0.64}=0.9563 .
\end{equation}
The CPA route gives the same number in two parts. The average Green's function is
\begin{equation}
F=\frac{0.7}{iv}+\frac{0.3}{iv-0.8}=-0.0547-0.4938i,\qquad |F|^2=0.2468 ,
\end{equation}
and (\ref{eq:single}) yields $\tilde\varepsilon=0.2215-0.0640i$. The coherent transmission is $v^2|F|^2=0.9256$. The mean squared scattering amplitude is $w=0.1340$. Filling the right lead gives
\begin{equation}
\Omega^R=w|F|^2v=0.1340\times0.2468\times1.9365=0.0640 ,
\end{equation}
which is $\gamma/2$: by symmetry one full lead fills half of the states on the site. The diffuse part is $v|F|^2\Omega^R=0.0306$, and $0.9256+0.0306=0.9563$ within rounding.

\subsection*{(h) Six random sites}

Place six such sites in a row, with the same energies and probabilities. Compare the CPA with the average over all $2^6=64$ configurations.

\paragraph{Solution.} The CPA is now an approximation. At $E=0.5J$ the results are as follows.
\begin{center}
\begin{tabular}{lc}
\hline
coherent transmission & 0.661\\
diffuse transmission & 0.165\\
total CPA transmission & 0.826\\
average over configurations & 0.834\\
\hline
\end{tabular}
\end{center}
The total lies $1.0\%$ below the configuration average, relative to that average. The coherent part alone lies $21\%$ below it.

Let the left lead be full and the right lead empty. With $\Omega$ the currents are $J_L=-J_R=0.826$. Without it they are $J_L=0.995$ and $J_R=-0.661$, so $0.334$ is lost. The vertex correction returns this amount through $-\mathrm{Tr}\,\Gamma_\alpha\bar G\Omega\bar G^\dagger$: $0.995-0.826=0.169$ goes back to the left lead and $0.165$ goes on to the right. With both leads full, where no current should flow, omission of $\Omega$ produces a spurious inflow of $0.334$ from each lead.

The CPA occupation ratios from left to right are $0.558$, $0.561$, $0.491$, $0.509$, $0.439$ and $0.442$. They fall overall but not monotonically. The configuration average has the same pattern, and its ratios, formed from $\langle GSG^\dagger\rangle_{ii}$ and the spectral function $i(\langle G\rangle-\langle G\rangle^\dagger)_{ii}$ of the same configuration average, differ from these by at most $0.004$, so the pattern is not produced by the CPA. Ratios at mirror-related sites add to one, since exchanging the leads reflects the averaged chain and $n^L+n^R=A$.

For a finite bias at zero temperature, let the chemical potentials be $0.75J$ on the left and $0.25J$ on the right, and neglect any change of the site energies by the bias. Between these energies $f_L-f_R=1$, and outside it vanishes. Restoring the units,
\begin{equation}
I=\frac eh\int_{0.25J}^{0.75J}\mathcal T(E)\,dE=0.412\,\frac{eJ}{h},
\end{equation}
against $0.416\,eJ/h$ from the configurations and $0.329\,eJ/h$ from the coherent part alone. For $J=1$~eV the CPA current is $16.0\,\mu$A per spin.

\subsection*{(i) The first error}

For two adjacent random sites in the perfect chain, with energies $\pm\delta$ of equal probability, find the leading error of the CPA transmission for small $\delta$.

\paragraph{Solution.} Expand the exact $T$ in the amplitudes $t_1$ and $t_2$, in the CPA medium. Successive scatterings occur at different sites, because repetitions are contained in $t_i$. Since $\langle t_i\rangle=0$, a term survives only if each site that occurs in it occurs at least twice. To second order this leaves $\langle|t_1|^2\rangle$ and $\langle|t_2|^2\rangle$, which the vertex equation keeps, and no term of third order survives. In fourth order, write $(12)(21)^*$ for the sequence $t_1\bar Gt_2$ in $G$ combined with $t_2\bar Gt_1$ in the conjugate factor. The vertex equation keeps $(12)(12)^*$ and $(21)(21)^*$. It omits the crossed term $(12)(21)^*$, and single-site decoupling also omits $(1212)$, $(2121)$, $(121)(2)^*$ and $(212)(1)^*$, each with its complex conjugate.

To leading order $t_i=\varepsilon_i$, and $\bar G$ becomes the function of the clean chain, $G^0_{ij}=-(i/v)e^{ik|i-j|}$. The transmission is $v^2\langle|G_{12}|^2\rangle$, and $v^2|G^0_{12}|^2=1$. Relative to $G^0_{12}$, a sequence of $m$ scatterings beginning at $a$ and ending at $b$ contributes $(-i/v)^m$ and the phase $k$ times its path length minus one. The path runs from site 1 to $a$, through the sequence, and from $b$ to site 2. With $z=e^{2ik}$ the phase factors are
\begin{equation}
\begin{aligned}
&(1),(2),(12):\ 1; &&(21),(121),(212),(1212):\ z; &&(2121):\ z^2 .
\end{aligned}
\end{equation}
The averages supply $\delta^4$. The prefactors are $(-i/v)^4=1/v^4$ for four scatterings in one factor, $(-i/v)^3(i/v)=-1/v^4$ for three and one, and $1/v^4$ for two and two. Adding the complex conjugates,
\begin{align}
\mathcal T_{\rm exact}-\mathcal T_{\rm CPA}
&=\frac{\delta^4}{v^4}\,2\,\mathrm{Re}\left[(z+z^2)-2z+z\right]+O(\delta^6)\nonumber\\
&=\frac{2\delta^4\cos4k}{v^4}+O(\delta^6).
\end{align}
There is no term in $\delta^5$, because $\delta\to-\delta$ merely exchanges the two equally probable energies.

At $E=0.5J$ and $\delta=0.02J$ the formula gives $1.209\times10^{-8}$, and explicit averaging gives $1.208\times10^{-8}$. Between $\delta=0.04J$ and $0.02J$ the error scales with the power $3.997$. Its sign follows $\cos4k$, so for this pair the CPA can lie on either side of the exact average: at $E=J$ and $\delta=0.02J$ the difference is $-1.78\times10^{-8}$. The expansion parameter is $\delta/v$, so the formula requires $\delta\ll v$ and loses accuracy toward the band edges.

Conservation is thus no measure of accuracy: the CPA current balances for any number of random sites, while correlated returns and crossed sequences are missing as soon as there are two. Where such interference dominates, as in a chain much longer than its localization length, the approximation cannot be relied on. The derivation also assumes independent site energies and nonrandom hopping. Correlated energies spoil the factorization into single-site averages, and random hopping is not of the site-diagonal form $V=\sum_iV_iP_i$ used here.

\section*{Computed results}
\begin{verbatim}
THREE-TERMINAL RING WITH FLUX
one random site, largest error in <G>: 3.38e-16 1/J
one random site, largest error in n: 2.22e-16 1/J
three random sites, Ward identity error: 1.65e-14 J
lead currents per energy with vertex (times 2 pi): [ 0.200871 -0.105884 -0.094987]
their sum: -2.3e-15
sum without vertex, CPA spectrum kept: 0.097682
sum with both vertices omitted: -0.014208
spectral radius of vertex kernel: 0.136977
ONE RANDOM SITE IN A CHAIN
energy: 0.5 J
site energies: [0.  0.8] J
probabilities: [0.7 0.3]
lead broadening, each: 1.936492 J
coherent potential: 0.221478-0.064048j J
averaged Green's function: -0.05467-0.493813j 1/J
scattering amplitudes: [-0.236129+0.040835j  0.550967-0.095283j] J
mean squared scattering amplitude: 0.13399 J^2
vertex term, right lead filled: 0.064048 J
coherent transmission: 0.925649
vertex transmission: 0.030615
total transmission: 0.956264
exact transmission: 0.956264
SIX RANDOM SITES, LEFT LEAD FILLED, RIGHT LEAD EMPTY
real coherent potential: [0.22675 0.23013 0.2283  0.2283  0.23013 0.22675] J
broadening gamma: [0.12871 0.1423  0.13524 0.13524 0.1423  0.12871] J
vertex terms: [0.07188 0.0799  0.06647 0.06877 0.0624  0.05683] J
CPA site occupation ratios: [0.55848 0.56147 0.4915  0.5085  0.43853 0.44152]
exact site occupation ratios: [0.55599 0.55796 0.49156 0.50844 0.44204 0.44401]
coherent transmission: 0.660825
vertex transmission: 0.164889
total CPA transmission: 0.825714
exact transmission: 0.833899
CPA minus exact transmission: -0.008185
left, right current per energy with vertex (times 2 pi): [ 0.825714 -0.825714]
same without vertex: [ 0.994504 -0.660825]
same without vertex, both leads filled: [0.33368 0.33368]
TWO ADJACENT RANDOM SITES
disorder strengths: [0.04 0.02] J
exact minus CPA transmission: [1.929278e-07 1.208115e-08]
fourth-order prediction: [1.934222e-07 1.208889e-08]
observed power of disorder strength: 3.99723
CURRENT PER SPIN IN THE BIAS WINDOW
chemical potentials, right and left: [0.25 0.75] J
coherent, total CPA, exact current: [0.329353 0.412266 0.416214] e J/h
total CPA current for J = 1 eV: 15.971388 microampere
\end{verbatim}
